Uniqueness of the Schrödinger–Poisson solution at fixed chemical potential by convexity, part 2

Electrons of charge −e in a layered semiconductor, uniform in the plane, have temperature T and chemical potential zero. Their potential energy is V₀(z) + u(z), with band offsets V₀ and electrostatic energy u. The gate fixes u(0) = u_g; the field vanishes at the back, z = L. A prime on a function of z means d/dz, and integrals run from 0 to L. With permittivity ε, ionized donor density N_d and electron density n, Poisson's equation is −(εu′)′ = e²(n − N_d).

Subbands have energies E_i and real normalized wave functions ψ_i. Each holds N(E) = D kT ln(1 + exp(−E/kT)) electrons per area, where D is the two-dimensional density of states; G(E) is the integral of N from E to infinity. The functional

J[u] = ∫ εu′²/(2e²) dz + ∫ N_d u dz + Γ[u],  Γ[u] = Σ_i G(E_i[u]),

is strictly convex, and its minimum is the unique Hartree solution. Along u + sw, with w_ij = ∫ ψ_i w ψ_j dz,

d²Γ/ds² = −Σ_ij C_ij w_ij² ≥ 0,  (7)

C_ij = (N(E_i) − N(E_j))/(E_i − E_j) for i ≠ j,  C_ii = N′(E_i).

With ‖w‖² = (1/e²)∫ εw′² dz, the pointwise bound for w(0) = 0 is

|w(z)| ≤ ‖w‖(∫₀^z e²/ε dz′)^{1/2}.  (1)

For potentials a and b,

½(J[a] + J[b]) − J[(a+b)/2] ≥ ⅛ ‖a − b‖²,  (9)

∫ (n[a] − n[b])(a − b) dz ≤ 0.  (10)

For two Hartree solutions, Poisson's equation makes the left side of (10) equal to ‖a − b‖², so a = b.

P[a] solves Poisson's equation with density n[a]. If a has the correct gate value, u is the solution and r = a − P[a] is the mismatch, then

‖a − u‖ ≤ ‖r‖.  (11)

With (1), this bounds the error at every z. The damped loop u → u + α(P[u] − u) multiplies an error mode near the solution by 1 − α(1 + λ), where λ ≥ 0 measures the electrons' response (section 9). The undamped loop, α = 1, fails if some λ exceeds 1. Newton minimization of J avoids this restriction.

### 11. Remark: degeneracy and other dimensions

Convexity of Γ can also be proved without perturbation theory. Let H_a and H_b be the Hamiltonians for potentials a and b, and let φ_i be the eigenfunctions of their mean. In any normalized state φ, the expectation ⟨φ|H_a|φ⟩ is an average of the eigenvalues of H_a, with weights that sum to one. Jensen's inequality for the convex function G, summed over the complete set φ_i, gives

Σ_i G(⟨φ_i|H_a|φ_i⟩) ≤ Tr G(H_a),

and likewise for H_b. Since the mean Hamiltonian is diagonal in the φ_i,

Tr G((H_a + H_b)/2) = Σ_i G(½⟨φ_i|H_a|φ_i⟩ + ½⟨φ_i|H_b|φ_i⟩) ≤ ½ Tr G(H_a) + ½ Tr G(H_b).

Degenerate levels need no special treatment, and the number of dimensions does not enter. The traces must be finite. For electrons confined in all three directions, G(E) is replaced by the convex function 2kT ln(1 + exp(−E/kT)). The argument also holds for the finite matrices of a numerical grid, so a symmetric discretization of J has a unique minimum of its own.

At zero temperature the layered model has N = D max(−E, 0), which is continuous and does not increase with E. G remains convex, and the field term still makes J strictly convex. Uniqueness survives this limit.

### 12. Changes that preserve uniqueness

**No fixed potential.** If the field is prescribed to vanish at both ends, the norm no longer detects a constant shift w = c. For such a shift w_ij = cδ_ij, and (7) gives the curvature −c² Σ_i N′(E_i). This is c² times the derivative of the electron sheet density with respect to the chemical potential, and it is positive at T > 0. Any other w is covered by the field term. There is thus at most one solution. Integrating Poisson's equation shows that it must be neutral, so no solution exists without donors.

**Fixed mean electron number.** Let the sheet density S be prescribed instead of the chemical potential μ. The free energy per area of the electrons in the potential u is

F[u] = max over μ of {μS − Σ_i G(E_i[u] − μ)}.

The derivative with respect to μ vanishes when Σ_i N(E_i − μ) = S, as required. The sum depends on u − μ alone and is convex in that combination, so the brace is concave in u and μ jointly. Take the maximizing values μ_a and μ_b for two potentials. At the mean potential and the mean μ, the brace is at least ½(F[a] + F[b]), and the maximum there cannot be smaller. F is therefore concave. Replacing Γ by −F leaves J strictly convex while the gate potential is fixed.

**Partly filled donors.** Let a donor level lie at depth b below a band edge at energy u, with two spin states when occupied by one electron. Its ionized density is

N_d⁺(u) = N_d/(1 + 2 exp(−(u − b)/kT)),

which increases with u. In J, replace N_d u by a function of u whose derivative is N_d⁺. The second derivative of this function is positive, and the proof holds as before.

### 13. Where the proof stops

The Hartree interaction is repulsive. Suppose that an attractive local exchange-correlation potential v(n), decreasing with density, is added to the electron Hamiltonian. For two solutions write Δ for differences. Monotonicity now involves the full potential: ∫ Δn(Δu + Δv) dz ≤ 0. Since Δn Δv ≤ 0, this permits ∫ Δn Δu dz to be positive, and the contradiction disappears. Uniqueness may still hold, but it needs another argument.

A single level shows what attraction can do. Put the level at U = 0.2 eV above the chemical potential, and let its self-consistent shift satisfy

u = ±U n(u),  n(u) = 2/(1 + exp((U + u)/kT)).

For repulsion, the function u − Un(u) increases strictly and has one zero. For attraction, u = −U with n = 1 is a zero of g(u) = u + Un(u). There n′ = −1/(2kT), so at 300 K, with kT = 25.85 meV, g′ = 1 − 200/51.7 = −2.9. Since g runs from −∞ to +∞ but falls at this zero, there must be a zero on each side as well. The derivative of g changes sign at most twice, because −n′ has a single maximum. The number of zeros is therefore three. This is a property of the one-level mean-field model and does not show that a given semiconductor has several solutions.

The theorem also requires one chemical potential. Under a current between contacts at different chemical potentials, the density need not be a decreasing function of one Hamiltonian, and the proof makes no statement.

### 14. Example: a modulation-doped AlGaAs/GaAs well

The parameters are rough typical values for such a structure at 300 K: mass 0.067 electron masses, relative permittivity 12.9 throughout, band offset 0.25 eV and gate barrier u_g = 0.90 eV. Donors with total density 2.60×10¹² cm⁻² fill the layer from 26 to 30 nm. The well extends from 35 to 50 nm, and the structure ends at 65 nm. The grid step is 0.5 nm.

**One solution from different starts.** Newton minimization was started from flat potentials at −0.5 eV and 2.0 eV, from a linear ramp, and from a smooth random potential. It needed 9, 9, 7 and 8 steps. The last three results differ from the first by at most 2×10⁻¹⁴ eV. A damped loop with α = 0.05, which does not use J, agrees with them to 4×10⁻¹² eV after 500 steps.

The midpoint inequality was tested on 40 pairs of smooth random potentials, each lying between 0 and 0.4 eV. The left side of (9) divided by the right side must be at least 1. Its smallest value was 1.001. These random potentials do not approach the gate value, so two of them generally differ at the first grid point, and the field term includes the resulting jump across the first cell. The test therefore checks the inequality on this grid; it does not measure how much convexity the electrons supply for potentials that share the gate value.

**The error bound.** The loop started from a flat 0.300 eV. After 100 steps its largest error was 3.5 meV, while the guaranteed bound was 40 meV. The difference comes mainly from the start, which misses the gate value. At the first grid point the solution is 0.900 − 0.014 = 0.886 eV. The Poisson output is pinned close to this value, so the error there shrinks by 0.95 per step, to 586 meV × 0.95¹⁰⁰ = 3.5 meV. The mismatch r jumps from zero at the gate to about this size across the first grid cell, and this jump supplies nearly all of ‖r‖. The pointwise bound allows for an equal contribution from each of the 129 cells, which multiplies the jump by √129 = 11.4 and gives 40 meV. The start is not the whole story: from starts that match the gate value, the bound after 100 steps still exceeds the true error by a factor of about 3 to 5.

**Charge and potential.** The electron sheet density is 6.37×10¹¹ cm⁻²; a grid of 1.0 nm changes it by 0.1 %. For the lowest subband at −1.7 meV,

N(E₁) = (2.80×10¹³ × 0.02585) ln(1 + exp(1.7/25.85)) = 5.26×10¹¹ cm⁻²,

or 82.5 % of the total. The second subband, at 48 meV, holds 16.5 %. Gauss's law with zero field at the back gives the gate field

e(2.60 − 0.637)×10¹² cm⁻²/ε = 0.275 MV/cm = 27.5 meV/nm per electron charge.

Over 26 nm the band edge falls by 716 meV, to 184 meV. Inside the doped layer the slope decreases by 9.1 meV/nm per nm, so the edge falls by a further 27.5²/(2 × 9.1) ≈ 42 meV. This accounts for the computed minimum of 143 meV.

### 15. The model beside a real device

A sheet density of several 10¹¹ cm⁻² is in the usual range for wells of this kind. The gate field is 0.69 of a rough breakdown field of 0.4 MV/cm. Full depletion at the same doping would raise it to 0.275 × 2.60/1.963 = 0.36 MV/cm. The comparison is only indicative. The value 0.4 MV/cm refers to avalanche in thick layers, whereas here the band edge falls by only 0.76 eV (about 1.0 eV at full depletion). This is less than the band gap, so the carriers cannot gain the energy needed for impact ionization.

The density is sensitive to the gate barrier, which is itself a rough value: raising or lowering u_g by 0.1 eV lowers or raises the density by about a quarter. Among the physical assumptions recalculated at fixed u_g, complete ionization moves the density most. With all else fixed, a donor level at 0.10 eV lowers the density to 4.91×10¹¹ cm⁻², by 23 %. A level at 0.01 eV lowers it by 2 %. Deep donor states occur in AlGaAs at the aluminium content that this offset implies, roughly 30 %; the single-level formula is a crude estimate of them, and the result depends strongly on the depth: a level at 0.15 eV lowers the density by about 45 %. Using permittivity 12.0 in the barriers raises the density by 13 %, because the same charge then produces a larger potential drop.

Exchange, estimated in the zero-temperature local density approximation at the Hartree density, lowers E₁ by 8.6 meV. This overestimates exchange at 300 K, where the electrons are only weakly degenerate. The effect of such a shift on the density is reduced by electrostatic feedback. For a rough estimate, treat the electrons as one sheet at the front edge of the well, 35 nm from the gate. The lowest subband has the response D/(1 + exp(E₁/kT)) = 0.145 per eV nm², and e²/ε = 1.40 eV nm. A shift δ then changes the sheet density by

0.145 δ/(1 + 0.145 × 1.40 × 35) = 0.145 δ/8.1.

For δ = 8.6 meV this is 1.5×10¹⁰ cm⁻², or about 2 %. The same estimate gives λ ≈ 7 in section 9. This is on the low side, because it omits the higher subbands and puts all electrons at the front edge of the well. The undamped loop would therefore not converge here.

Random donor positions produce a potential of about 9 meV rms in the well when donors and electrons are treated as sheets of zero thickness and the screening is linear and by the electrons alone. The finite widths of the layers raise this to about 11 meV, and screening by the gate lowers it again to about 10 meV. This is about 0.4 kT, and a model uniform in the plane omits it. The larger barrier mass of 0.092 lowers E₁ by 1.3 meV at fixed potential. Nonparabolicity lowers the kinetic energy by a few per cent. A one-subband estimate puts 0.03 % of the electrons in the L valleys; their heavier mass lowers the confinement energy and admits more subbands, and the L offset against the barrier is small, so that L states in the doped layer are also occupied; the share may be several times larger, of order 0.1 %. The X valleys of the barrier add a few hundredths of a per cent at most. The hole Boltzmann factor at the gate is about 10⁻¹⁵. At the energy of the lowest subband, the semiclassical tunnelling factor from the gate is below 10⁻²⁵. Thermal passage over the gate barrier, with the factor exp(−0.90/0.02585) ≈ 8×10⁻¹⁶, is far more likely. At this field, thermally excited electrons that tunnel through the thin upper part of the triangular barrier are more likely still, by a factor of some tens, and image-force lowering of the barrier adds to the leakage. All these factors remain very small. The L valleys, the holes and the leakage through the gate barrier are therefore negligible for the density. The remaining values are in the numerical output below.

Calculated quantities

```
Temperature 300 K, kT = 25.85 meV
Mass well 0.067, barrier 0.092 (electron masses)
Relative permittivity 12.9, barrier value 12.0
Band offset 0.25 eV, gate barrier 0.9 eV
Donor sheet density 2.60e+12 cm^-2
Doped layer (26.0, 30.0) nm, well (35.0, 50.0) nm, back 65.0 nm
Grid step 0.5 nm, 129 points
2D density of states 2.799e+13 per eV cm^2
Newton steps from four starts: [9, 9, 7, 8]
Largest spread of the four solutions 1.8e-14 eV
Self-consistency loop minus minimizer 4.3e-12 eV
Loop after 100 steps: true error 3.478 meV
Loop after 100 steps: guaranteed bound 40.002 meV
Random pairs tested 40
Smallest convexity gap / field part 1.001
One-level model: interaction 0.2 eV, level at +0.2 eV
One-level roots: repulsive 1, attractive 3
Electron sheet density 6.372e+11 cm^-2
Same on 1.0 nm grid 6.365e+11 cm^-2
Subband energies E1-E3 (mu=0): [ -1.7  48.  125.1] meV
Subband shares 1-3: [82.5 16.5  0.9] %
Peak electron density 6.51e+17 cm^-3
Electrons outside the well 3.09 %
Lowest band edge in well -54.3 meV
Lowest band edge in doped layer 142.6 meV
Field at gate 0.275 MV/cm
Gate field / rough breakdown field 0.69
Minimum of J 11.7478 meV/nm^2
Neglected: exchange shift of E1 -8.6 meV
Neglected: random-donor rms potential 9.0 meV
Neglected: barrier-mass shift of E1 -1.27 meV
Density with barrier permittivity 7.221e+11 cm^-2
Density with 0.01 eV donor level 6.238e+11 cm^-2
Density with 0.10 eV donor level 4.913e+11 cm^-2
Neglected: nonparabolic energy lowering 2.6 %
Neglected: L-valley share 0.030 %
Neglected: hole Boltzmann factor at gate 7.6e-16
Neglected: gate tunnelling factor 3.6e-26
```
